# Laplace representation and even-tempered geminal sums

**1. The two kernels.** Let $r=|\mathbf r_1-\mathbf r_2|$ be the distance between two electrons, $\gamma>0$ an inverse length, and $x=\gamma r$. The functions to be expanded are the Slater geminal $e^{-\gamma r}$ and the Yukawa kernel $e^{-\gamma r}/r$. The building blocks are Gaussian geminals $e^{-sr^2}$, whose exponent $s>0$ is an inverse squared length. A set of exponents is called even-tempered when it forms a geometric progression.

The conventions are $\operatorname{erf}z=(2/\sqrt\pi)\int_0^z e^{-y^2}dy$, $\operatorname{erfc}z=1-\operatorname{erf}z$, and $\hat F(\omega)=\int_{-\infty}^{\infty}F(t)e^{-i\omega t}dt$ for the Fourier transform. An error is the approximation minus its target, and it is absolute unless called relative.

**2. The integral behind both kernels.** For $a,b>0$ define

$$J=\int_0^\infty e^{-a^2/u^2-b^2u^2}\,du .$$

The substitution $u\to a/(bu)$ exchanges the two terms of the exponent and gives a second form of the same number,

$$J=\frac ab\int_0^\infty u^{-2}\,e^{-a^2/u^2-b^2u^2}\,du .$$

Add the two forms, multiply by $b$, and put $v=bu-a/u$. The variable $v$ rises monotonically from $-\infty$ to $\infty$, its differential is $(b+a/u^2)\,du$, and the exponent equals $-v^2-2ab$. Hence

$$2bJ=e^{-2ab}\int_{-\infty}^{\infty}e^{-v^2}dv=\sqrt\pi\,e^{-2ab}.$$

**3. Reading off the Laplace representations.** Set $a=\gamma/2$, $b=r$ and $s=u^2$. Since $du=\tfrac12s^{-1/2}ds$, the first form of $J$ gives

$$\frac{e^{-\gamma r}}{r}=\frac1{\sqrt\pi}\int_0^\infty s^{-1/2}\,e^{-\gamma^2/4s-sr^2}\,ds,\qquad r>0. \tag{1}$$

Since $u^{-2}du=\tfrac12s^{-3/2}ds$, the second form gives

$$e^{-\gamma r}=\frac{\gamma}{2\sqrt\pi}\int_0^\infty s^{-3/2}\,e^{-\gamma^2/4s-sr^2}\,ds. \tag{2}$$

The derivation assumed $b>0$, so $r=0$ needs its own check. There the substitution $y=\gamma/(2\sqrt s)$ turns the right side of (2) into $(2/\sqrt\pi)\int_0^\infty e^{-y^2}dy=1$, and (2) holds for all $r\ge0$. Each kernel, regarded as a function of $r^2$, is thus the Laplace transform of a positive weight.

**4. Why the variable is the logarithm of $s$.** The weight in (2) falls off as a power at large $s$. Put

$$s=\frac{\gamma^2}{4}e^{t},\qquad ds=s\,dt .$$

Then $\gamma^2/4s=e^{-t}$ and $sr^2=x^2e^t/4$. Equation (2), and equation (1) multiplied by $r$, become

$$e^{-x}=\int_{-\infty}^{\infty}f(t,x)\,dt,\qquad f=\frac1{\sqrt\pi}\exp\!\Big(-\frac t2-e^{-t}-\frac{x^2}{4}e^{t}\Big),$$

$$e^{-x}=\int_{-\infty}^{\infty}g(t,x)\,dt,\qquad g=\frac x2\,e^{t}f ,$$

with $x>0$ understood wherever $g$ appears. Both integrands are entire functions of $t$. They decay double-exponentially at both ends, except that $f(t,0)$ decays as $e^{-t/2}$ on the right. Direct substitution gives two relations between them:

$$g(t,x)=f\big(\ln(4/x^2)-t,\;x\big),\qquad \frac{\partial f}{\partial x}=-g. \tag{3}$$

The first lets one discretisation estimate serve both kernels. The second ties the Yukawa kernel to the slope of the Slater geminal.

**5. Where the even-tempered set comes from.** Apply the trapezoid rule with step $h>0$ on the nodes $t_k=t_0+kh$, with $k$ any integer. The corresponding exponents are

$$s_k=s_0\beta^k,\qquad \beta=e^h,\qquad s_0=\frac{\gamma^2}{4}e^{t_0},$$

so equal spacing in $t$ is a geometric progression in $s$. Keeping the nodes $k=0,\dots,N-1$, each with the full weight $h$, gives

$$S_N(r)=\sum_{k=0}^{N-1}c_k\,e^{-s_kr^2},\qquad c_k=\frac{h\gamma}{2\sqrt{\pi s_k}}\,e^{-\gamma^2/4s_k}, \tag{4}$$

$$Y_N(r)=\sum_{k=0}^{N-1}d_k\,e^{-s_kr^2},\qquad d_k=h\sqrt{\frac{s_k}{\pi}}\,e^{-\gamma^2/4s_k}. \tag{5}$$

In terms of the integrands, $S_N=h\sum f(t_k,x)$ and $rY_N=h\sum g(t_k,x)$, and both approximate $e^{-x}$. All coefficients are positive. At fixed $t_0$ and $h$, a change of $\gamma$ scales $s_k$ as $\gamma^2$ and $d_k$ as $\gamma$, and leaves $c_k$ unchanged.

The error of either sum has three parts. It equals the discretisation error $D$ of the infinite sum, minus the omitted terms with $k\ge N$, minus the omitted terms with $k<0$.

**6. The discretisation error as a Fourier series.** Let $F$ stand for $f$ or $g$ at fixed $x$, and consider

$$\Phi(t_0)=h\sum_{k=-\infty}^{\infty}F(t_0+kh).$$

This function has period $h$. By the decay found in comment 4, the series and its derivative converge uniformly over a period, so $\Phi$ is continuously differentiable and equals its Fourier series. With $\omega_m=2\pi m/h$, the coefficient of $e^{i\omega_mt_0}$ is

$$\frac1h\int_0^h\Phi(t)\,e^{-i\omega_mt}dt=\sum_k\int_{kh}^{(k+1)h}F(t)\,e^{-i\omega_mt}dt=\hat F(\omega_m).$$

This is the Poisson summation formula. The term $m=0$ is the wanted integral $e^{-x}$, and the other terms are the error:

$$D=\sum_{m\ne0}\hat F(\omega_m)\,e^{i\omega_mt_0}. \tag{6}$$

The size of $D$ is therefore set by the decay of $\hat F$ at the frequency $2\pi/h$ and its multiples.

**7. Where $\pi^2/h$ comes from.** On the line $t\pm i\theta$, with $t$ and $\theta$ real, the real parts of the exponentials $e^{t}$ and $e^{-t}$ acquire the factor $\kappa=\cos\theta$:

$$|f(t\pm i\theta,x)|=\frac1{\sqrt\pi}\exp\!\Big(-\frac t2-\kappa e^{-t}-\kappa\frac{x^2}{4}e^{t}\Big).$$

The decay at both ends persists for $0<\theta<\pi/2$. It is lost at $\theta=\pi/2$, where the modulus grows as $e^{-t/2}$ on the left. Inside the strip, the shift $t=t'+\ln\kappa$ turns the modulus into $\kappa^{-1/2}f(t',\kappa x)$, whose integral is known from comment 4. Thus

$$\int_{-\infty}^{\infty}|F(t\pm i\theta)|\,dt=\frac{e^{-\kappa x}}{\sqrt\kappa}. \tag{7}$$

This holds for $g$ as well as for $f$, because the reflection in (3) exchanges the two lines $t\pm i\theta$.

By Cauchy's theorem the path of the Fourier integral may be moved to $t-i\theta$ for $\omega>0$, and to $t+i\theta$ for $\omega<0$. The vertical end pieces vanish because of the decay. On the new path $|e^{-i\omega(t\mp i\theta)}|=e^{-|\omega|\theta}$, so

$$|\hat F(\omega)|\le\frac{e^{-\kappa x}}{\sqrt\kappa}\,e^{-|\omega|\theta}.$$

Insert this in (6) and sum the geometric series over both signs of $m$:

$$|D|\le\frac{2\,e^{-x\cos\theta}}{\sqrt{\cos\theta}\,\big(e^{2\pi\theta/h}-1\big)}.$$

The choice $\theta=\pi/2$ is excluded, since the prefactor diverges there. Write $\theta=\pi/2-\delta$. For small $\delta$ and $h$ the bound at $x=0$ depends on $\delta$ through $\delta^{-1/2}e^{2\pi\delta/h}$, which is smallest at $\delta=h/4\pi$. This value is admissible for $h<2\pi^2$. With $e^{-x\cos\theta}\le1$ it gives a bound independent of $r$ and $t_0$:

$$|D|\le B(h)=\frac{2}{\sqrt{\sin(h/4\pi)}\,\big(e^{\pi^2/h-1/2}-1\big)}. \tag{8}$$

As $h\to0$, $B\sim4\sqrt{\pi e/h}\;e^{-\pi^2/h}$. The exponent $\pi^2/h$ is the product of the lowest frequency $2\pi/h$ in (6) and the half-width $\pi/2$ of the strip.

**8. The exponent is attained.** An upper bound leaves open whether the error falls faster. At $r=0$ the transform of $f$ can be evaluated, since $y=e^{-t}$ turns it into Euler's integral:

$$\hat f(\omega)=\frac1{\sqrt\pi}\int_0^\infty y^{-1/2+i\omega}e^{-y}dy=\frac{\Gamma(\tfrac12+i\omega)}{\sqrt\pi}.$$

The reflection formula $\Gamma(z)\Gamma(1-z)=\pi/\sin\pi z$ gives $|\hat f(\omega)|=(\cosh\pi\omega)^{-1/2}$. The terms $m=\pm1$ of (6) therefore add up to

$$D_1=\frac{2}{\sqrt\pi}\operatorname{Re}\Big[\Gamma\Big(\frac12+\frac{2\pi i}{h}\Big)e^{2\pi it_0/h}\Big], \tag{9}$$

which oscillates in $t_0$ with the amplitude

$$A=\frac{2}{\sqrt{\cosh(2\pi^2/h)}}\sim2\sqrt2\,e^{-\pi^2/h}.$$

With $\eta=e^{-\pi^2/h}$ and $\cosh y\ge e^y/2$, the terms $|m|\ge2$ total at most $2\sqrt2\,\eta^2/(1-\eta)$. For small $h$ they cannot cancel an oscillation of amplitude $A$. No bound valid for all $r$ and $t_0$ can thus have a constant larger than $\pi^2$ in its exponent.

**9. The cut at large exponents, and the meaning of $s_{\max}$.** First stop the integral (2) at $s_{\max}$. The omitted part is positive and is largest at $r=0$, because $e^{-sr^2}\le1$. With $y=\gamma/(2\sqrt s)$ its value there is

$$\operatorname{erf}\frac{\gamma}{2\sqrt{s_{\max}}}=\frac{\gamma}{\sqrt{\pi s_{\max}}}\Big(1-\frac{\gamma^2}{12s_{\max}}+\dots\Big).$$

So $\gamma/\sqrt{\pi s_{\max}}$ is the leading term of the deficit for $s_{\max}\gg\gamma^2$. It is also an upper bound, since $\operatorname{erf}z\le2z/\sqrt\pi$ for $z\ge0$.

For the sum, define the cut half a step beyond the last node kept:

$$t_+=t_0+\big(N-\tfrac12\big)h,\qquad s_{\max}=\frac{\gamma^2}{4}e^{t_+}=s_{N-1}\sqrt\beta .$$

Because $f\le e^{-t/2}/\sqrt\pi$, the omitted terms are bounded by a geometric series:

$$h\sum_{k\ge N}f(t_k,x)\le\frac{h}{\sqrt\pi}\,\frac{e^{-t_N/2}}{1-e^{-h/2}}=\frac{\gamma}{\sqrt{\pi s_{\max}}}\,\frac{h/4}{\sinh(h/4)}\equiv T. \tag{10}$$

At $r=0$ the factor dropped from each term is $e^{-\gamma^2/4s_k}$, so the omitted sum lies between $Te^{-\gamma^2/4s_N}$ and $T$. The half-step convention makes $T$ agree with $\gamma/\sqrt{\pi s_{\max}}$ up to a relative correction of order $h^2$. At fixed $s_{\max}$ this deficit survives the limit $h\to0$.

**10. The cut at small exponents.** Assume $t_0\le\ln2$, that is, $s_0\le\gamma^2/2$. The logarithmic derivative of $f(t,0)$ is $e^{-t}-\tfrac12$, so $f(t,0)$ increases up to $t_0$. Each omitted term $hf(t_k,x)\le hf(t_k,0)$ is then at most the integral of $f(t,0)$ from $t_k$ to $t_{k+1}$. Summing over $k<0$ gives

$$h\sum_{k<0}f(t_k,x)\le\int_{-\infty}^{t_0}f(t,0)\,dt=\operatorname{erfc}\frac{\gamma}{2\sqrt{s_0}}\equiv\Lambda. \tag{11}$$

For the Yukawa kernel put $z=r\sqrt s$, so that

$$g=\frac1{\sqrt\pi}\,z\,e^{-z^2}\exp(-e^{-t}).$$

The maximum of $ze^{-z^2}$ is $(2e)^{-1/2}$, which is smaller than $e^{-t/2}$ for $t\le\ln2$. Hence $g(t,x)\le f(t,0)$ on this range, and $\Lambda$ bounds the omitted terms of $rY_N$ too.

Combining (8), (10) and (11) gives the result for the Slater geminal. For $h<2\pi^2$, $s_0\le\gamma^2/2$ and every $r\ge0$,

$$\big|S_N(r)-e^{-\gamma r}\big|\le E_N=B+\Lambda+T. \tag{12}$$

This bounds the absolute error. A finite sum of Gaussians decays faster than $e^{-\gamma r}$, so the relative error tends to $-1$ as $r\to\infty$.

**11. What happens to the pole and to the cusp.** The sum $Y_N$ is finite at the origin, so $rY_N$ tends to zero there while its target tends to one. A small pointwise bound must therefore exclude a neighbourhood of $r=0$.

The majorant $ze^{-z^2}/\sqrt\pi$ of $g$ decreases with $t$ once $z^2\ge\tfrac12$. If $s_{N-1}r^2\ge\tfrac12$, each omitted term with $k\ge N$ is at most the integral of this majorant over the preceding step. With $dt=2\,dz/z$ these integrals add up to $\operatorname{erfc}(r\sqrt{s_{N-1}})$. Under the conditions of (12), and for $s_{N-1}r^2\ge\tfrac12$,

$$\big|rY_N(r)-e^{-\gamma r}\big|\le B+\Lambda+\operatorname{erfc}\big(r\sqrt{s_{N-1}}\big). \tag{13}$$

The second relation in (3), applied term by term, gives

$$\frac{dS_N}{dr}=-\gamma\,rY_N(r).$$

The slope of $S_N$ vanishes at $r=0$, whereas the Slater geminal has a cusp of slope $-\gamma$. No finite sum (4) satisfies this cusp condition. The error of the slope, divided by $\gamma$, nevertheless obeys (13), so the slope is recovered outside a core whose radius scales as $s_{N-1}^{-1/2}$.

**12. Exponential in which variable?** The discretisation error is exponential in $1/h$. A smaller step also needs more nodes to cover a given interval, and the interval must grow if the two cuts are to keep pace. To balance the three parts, take a number $L\ge1$ and choose

$$h=\frac{\pi^2}{L},\qquad t_0=-\ln L,\qquad N=\Big\lceil\frac{2L+\ln L}{h}+\frac12\Big\rceil, \tag{14}$$

where the brackets denote rounding up to an integer. These values meet the conditions of (12) and make $t_+\ge2L$. Using $\operatorname{erfc}z\le e^{-z^2}$ for $z\ge0$, one finds

$$B\sim4\sqrt{\frac{eL}{\pi}}\,e^{-L},\qquad \Lambda=\operatorname{erfc}\sqrt L\le e^{-L},\qquad T\le\frac{2}{\sqrt\pi}\,e^{-L}.$$

Thus $\ln E_N=-L+O(\ln L)$. From (14), $N=2L^2/\pi^2+O(L\ln L)$, which inverts to $L=\pi\sqrt{N/2}+O(\ln N)$. Therefore

$$\ln E_N=-\pi\sqrt{N/2}+O(\ln N). \tag{15}$$

The uniform bound falls exponentially in $\sqrt N$, and a tolerance $\varepsilon$ is met with a number of Gaussians that grows as $\ln^2(1/\varepsilon)$. The last term of (13) is at most $e^{-L}$ for $r\ge r_c=\sqrt{L/s_{N-1}}$.

**13. From the kernel to a two-electron integral.** Let $P(\mathbf r)\ge0$ be a normalised distribution of the separation $\mathbf r=\mathbf r_1-\mathbf r_2$, bounded by $P_{\max}$, and let $\langle\cdot\rangle$ denote the average over it. Define $V=\langle e^{-\gamma r}/r\rangle$ and $V_N=\langle Y_N\rangle$.

The discretisation and the lower cut change the kernel by at most $(B+\Lambda)/r$ at every $r>0$. For the upper cut, integrate each omitted Gaussian first, using $\langle e^{-sr^2}\rangle\le P_{\max}(\pi/s)^{3/2}$ and $d_k\le h\sqrt{s_k/\pi}$:

$$\sum_{k\ge N}d_k\langle e^{-s_kr^2}\rangle\le\pi P_{\max}\,h\sum_{k\ge N}\frac1{s_k}=\frac{\pi P_{\max}}{s_{\max}}\,\frac{h/2}{\sinh(h/2)}.$$

The last factor is below one, so

$$|V_N-V|\le(B+\Lambda)\Big\langle\frac1r\Big\rangle+\frac{\pi P_{\max}}{s_{\max}}. \tag{16}$$

The integral converges although every $Y_N$ misses the pole. The bound on its upper cut falls as $1/s_{\max}$, compared with $s_{\max}^{-1/2}$ for the Slater geminal at the origin.

Now take two normalised Gaussian densities on one centre, proportional to $e^{-p_1r_1^2}$ and $e^{-p_2r_2^2}$. The variances of independent coordinates add in their difference, so

$$P=\Big(\frac\mu\pi\Big)^{3/2}e^{-\mu r^2},\qquad \frac1\mu=\frac1{p_1}+\frac1{p_2}.$$

Gaussian integration gives $\langle1/r\rangle=2\sqrt{\mu/\pi}$ and

$$V_N=\sum_{k=0}^{N-1}d_k\Big(\frac{\mu}{\mu+s_k}\Big)^{3/2}. \tag{17}$$

The target is $V=4\pi(\mu/\pi)^{3/2}\int_0^\infty re^{-\mu r^2-\gamma r}dr$. Write $r=[(2\mu r+\gamma)-\gamma]/2\mu$. The first part of the integrand is then a total derivative, and the second is integrated by completing the square:

$$V=2\sqrt{\frac\mu\pi}-\gamma\,e^{\gamma^2/4\mu}\operatorname{erfc}\frac{\gamma}{2\sqrt\mu}. \tag{18}$$

**14. Numerical illustration: screening in a model metal.** Model a metal line as a free-electron gas at zero temperature on a rigid, uniform positive background, with an assumed density $n$ of 8 × 10²² cm⁻³. With electron mass $m_e$ and elementary charge $q_e$, the Fermi wave number is $k_F=(3\pi^2n)^{1/3}$ and the Fermi energy is $E_F=\hbar^2k_F^2/2m_e$.

Assume linear Thomas–Fermi screening, in which a potential $\phi$ shifts the local Fermi energy by $q_e\phi$. Since $n\propto E_F^{3/2}$, the induced density is $(3n/2E_F)\,q_e\phi$. Away from a point charge, Poisson's equation in SI units becomes $\nabla^2\phi=\gamma^2\phi$, with

$$\gamma^2=\frac{3nq_e^2}{2\varepsilon_0E_F}=\frac{4k_F}{\pi a_0},$$

where $a_0=4\pi\varepsilon_0\hbar^2/(m_eq_e^2)$ is the Bohr radius. The decaying spherical solution is proportional to $e^{-\gamma r}/r$, so two added charges $-q_e$ interact through $q_e^2/4\pi\varepsilon_0$ times the Yukawa kernel. The model has $\gamma$ = 17.9 nm⁻¹ and a screening length $1/\gamma$ of 0.0558 nm.

Give the two charges Gaussian densities with an assumed common exponent $p_1=p_2$ of 200 nm⁻². Their unscreened repulsion is 16.2 eV. Multiplying (18) by $q_e^2/4\pi\varepsilon_0$ gives the screened repulsion, 4.4390 eV. The rule (14) and the sums (4), (5) and (17) give the following errors.

| $L$ | $h$ | $N$ | $E_N$ | $S_N(0)-1$ | $rY_N-e^{-\gamma r}$ at $r=1/\gamma$ | $V_N/V-1$ |
|---|---|---|---|---|---|---|
| 4 | 2.47 | 5 | 0.154 | −0.0534 | 0.0462 | −0.00609 |
| 8 | 1.23 | 16 | 0.00382 | 2.08 × 10⁻⁴ | −5.31 × 10⁻⁴ | −4.68 × 10⁻⁴ |
| 12 | 0.822 | 33 | 8.63 × 10⁻⁵ | −4.56 × 10⁻⁶ | 1.82 × 10⁻⁵ | 6.75 × 10⁻⁶ |
| 16 | 0.617 | 57 | 1.81 × 10⁻⁶ | −3.13 × 10⁻⁷ | 2.31 × 10⁻⁷ | −7.70 × 10⁻⁸ |

The last three columns obey (12), (13) and (16), respectively. By the scaling in comment 5, the last column depends on the model through $\mu/\gamma^2$ = 0.312, and the other columns are independent of it.

In the second row the exponents run from 10.0 nm⁻² to 1.09 × 10⁹ nm⁻² with the ratio $\beta$ = 3.43, and the core radius $r_c$ is 8.56 × 10⁻⁵ nm. At the origin, (9) gives $D_1$ = 4.29 × 10⁻⁴ out of an amplitude $A$ = 9.49 × 10⁻⁴, and (10) gives $T$ = 2.21 × 10⁻⁴. Their difference $D_1-T$ = 2.08 × 10⁻⁴ reproduces the directly summed error 2.08 × 10⁻⁴ to within one percent. That error is positive because the discretisation term outweighs the omitted terms. With these 16 Gaussians the screened repulsion of the model is 4.4369 eV, against 4.4390 eV from the closed form.